\section*{Leakage Instability of a Statically Stabilized Negative-Capacitance Stack, part 1}

(Sections cited here and not found follow in the second part.)

\section{Growth rate of the interface charge}

A ferroelectric layer of thickness $d_F$ lies on a dielectric layer of thickness $d_D$, between two metal electrodes. The upper electrode touches the ferroelectric and is held at the potential $V$; the lower one touches the dielectric and is held at zero. The voltages $V_F$ and $V_D$ are the potential drops from top to bottom across the two layers, so that
\begin{equation}
V_F+V_D=V .
\label{eq:loop}
\end{equation}
The electrodes are taken as alike, with no built-in voltage. All charges, capacitances and conductances are per unit area. The free charge on the upper electrode is $Q$, the free charge at the inner interface is $\sigma$, and the ferroelectric polarization $P$ is counted positive when it points downward. For the present every quantity is uniform in the plane of the layers.

In Gaussian units the displacement in the ferroelectric is $D=\epsilon_b E+4\pi P$, where $\epsilon_b$ is the background permittivity, that is, the part of the dielectric response not contained in $P$. Gauss's law at the upper electrode gives $D=4\pi Q$. With $E=V_F/d_F$ this becomes
\begin{equation}
Q=P+C_bV_F,\qquad C_b=\frac{\epsilon_b}{4\pi d_F}.
\label{eq:Q}
\end{equation}
Below the interface the displacement is larger by $4\pi\sigma$, so
\begin{equation}
C_dV_D=Q+\sigma,\qquad C_d=\frac{\epsilon_d}{4\pi d_D}.
\label{eq:gauss}
\end{equation}
Written with capacitances, these relations have the same form in SI units; only the expressions for $C_b$ and $C_d$ in terms of thickness change.

The ferroelectric obeys a Landau law with a damping term. Multiplied by the thickness, so that it contains the voltage and not the field, it reads
\begin{equation}
V_F=-aP+bP^3+R\frac{dP}{dt},\qquad a,b,R>0 .
\label{eq:landau}
\end{equation}
The coefficient $R$ describes the sluggishness of the polarization and has nothing to do with leakage. With no voltage on the layer the static states are $P=0$ and $P=\pm P_s$, with $P_s^2=a/b$. Near $P=0$ the static law is $P=-V_F/a$, and (\ref{eq:Q}) gives
\begin{equation}
Q=-\left(\frac1a-C_b\right)V_F=-AV_F,\qquad A=\frac1a-C_b .
\label{eq:A}
\end{equation}
The static small-signal capacitance of the ferroelectric is therefore $-A$. It is negative when $aC_b<1$. The background response reduces the magnitude $A$, because its charge has the opposite sign to that of the polarization.

Consider first a stack without leakage, in which $\sigma$ cannot change. Putting (\ref{eq:Q}) and $V_D=V-V_F$ into (\ref{eq:gauss}) gives
\[
C_d(V-V_F)=P+C_bV_F+\sigma .
\]
Collecting the terms in $V_F$,
\begin{equation}
V_F=\frac{C_dV-P-\sigma}{S},\qquad S=C_b+C_d .
\label{eq:VF}
\end{equation}
This is the depolarizing effect: a positive $P$ produces a negative voltage $-P/S$ on its own layer. The linear part of (\ref{eq:landau}) then becomes
\begin{equation}
R\frac{dP}{dt}=V_F+aP=-\left(\frac1S-a\right)P+\frac{C_dV-\sigma}{S}.
\label{eq:fixed}
\end{equation}
A disturbance of $P$ decays if $1/S>a$, which is the same as $1/a>C_b+C_d$, or
\begin{equation}
A>C_d .
\label{eq:static}
\end{equation}
This is the condition of static stabilization, and it is assumed from here on. The disturbance decays in the time
\begin{equation}
\tau_P=\frac{R}{1/S-a}.
\label{eq:tauP}
\end{equation}

Now let charge pass through the layers. The ferroelectric carries the current density $G_FV_F$ down to the interface, and the dielectric carries $G_DV_D$ away from it. Conservation of charge at the interface requires
\begin{equation}
\frac{d\sigma}{dt}=G_FV_F-G_DV_D .
\label{eq:cons}
\end{equation}
The source restores whatever charge the electrodes lose, since $V$ is fixed. If the layers are not ohmic, $G_F$ and $G_D$ stand for the slopes of their current--voltage curves at the balanced state, and the equation describes small departures from it. A possible dependence of the leakage current on $P$ is left out.

Leakage is usually slow compared with the polarization. In that case $P$ has at each moment the static value that belongs to the present $\sigma$, and the ferroelectric may be described by $Q=-AV_F$. From (\ref{eq:gauss}) and (\ref{eq:loop}),
\begin{align}
\sigma&=C_dV_D-Q=C_dV_D+AV_F\nonumber\\
&=C_dV_D+A(V-V_D)=AV-(A-C_d)V_D .
\label{eq:node}
\end{align}
Solving for $V_D$, and then taking $V_F=V-V_D$,
\begin{equation}
V_D=\frac{AV-\sigma}{A-C_d},\qquad
V_F=\frac{\sigma-C_dV}{A-C_d}.
\label{eq:voltages}
\end{equation}
The second expression follows because $(A-C_d)V-AV+\sigma=\sigma-C_dV$.

The cause of the instability is visible in (\ref{eq:node}). The potential of the interface is $V_D$, and at fixed $V$
\[
\frac{\partial\sigma}{\partial V_D}=C_d-A<0 .
\]
Seen from the interface, the two layers are in parallel, and their capacitances add to the negative number $C_d-A$. Positive charge brought to the interface lowers its potential. A lower potential draws more current through the ferroelectric and lets less escape through the dielectric, so more positive charge arrives. Seen from the electrodes, by contrast, the layers are in series. With $Q=-AV_F$ and $\sigma=0$, (\ref{eq:voltages}) gives $Q=AC_dV/(A-C_d)$, a positive capacitance. The inequality (\ref{eq:static}) that makes the stack stable toward its electrodes makes the interface capacitance negative.

Inserting (\ref{eq:voltages}) in (\ref{eq:cons}),
\begin{align}
\frac{d\sigma}{dt}
&=\frac{G_F(\sigma-C_dV)-G_D(AV-\sigma)}{A-C_d}\nonumber\\
&=\frac{(G_F+G_D)\sigma-(G_FC_d+G_DA)V}{A-C_d}.
\end{align}
With the total conductance $G=G_F+G_D$ this is
\begin{equation}
\frac{d\sigma}{dt}=\gamma(\sigma-\sigma_*),\qquad
\boxed{\gamma=\frac{G}{A-C_d}},
\label{eq:gamma}
\end{equation}
\begin{equation}
\sigma_*=\frac{G_FC_d+G_DA}{G}\,V .
\label{eq:star}
\end{equation}
Any departure of $\sigma$ from the balance value $\sigma_*$ grows as $e^{\gamma t}$. The conductances enter through their sum because the interface can exchange charge with either electrode. A perfect insulator on one side does not protect the stack if the other side leaks.

At $\sigma=\sigma_*$ the currents through the two layers are equal and the voltages are those of a resistive divider, $V_F=G_DV/G$ and $V_D=G_FV/G$. A stack to which the voltage has just been applied, with $\sigma=0$, is not in this state. The solution of (\ref{eq:gamma}) is then
\begin{equation}
\sigma(t)=\sigma_*\left(1-e^{\gamma t}\right),
\label{eq:biasgrowth}
\end{equation}
so the bias itself starts the drift. No accidental charge is needed. Nor does a prescribed time-dependent voltage remove the instability, as long as it varies slowly compared with the polarization and keeps the ferroelectric in its linear range: two solutions of the linear equation with the same $V(t)$ but different initial charges differ by an amount that grows as $e^{\gamma t}$. A voltage adjusted in response to $\sigma$ would be a different problem.

Three limits fix the meaning of (\ref{eq:gamma}). If the first layer is an ordinary dielectric of capacitance $C_F$, then $-A$ is replaced by $C_F$ and the rate becomes $-G/(C_F+C_d)$. This is the usual decay of interface charge in a leaky double layer. If $G=0$, the rate vanishes: $\sigma$ stays where it is put. If $A$ approaches $C_d$ from above, $\gamma$ becomes large; but $\tau_P$ grows as well, and very close to the limit the true rate stays finite and follows from (\ref{eq:root}) below. In the same limit the static voltage gain of the unleaked stack, from (\ref{eq:voltages}) with $\sigma=0$,
\begin{equation}
M=\frac{V_D}{V}=\frac{A}{A-C_d},
\label{eq:gain}
\end{equation}
becomes large too. Since $\gamma=MG/A$, the growth rate at fixed $G$ and $A$ is proportional to the gain.

When $\gamma\tau_P$ is no longer small, the polarization cannot be eliminated and both variables must be kept. Let $P$ and $\sigma$ now denote small departures from the balanced state at fixed $V$. The departure of $V_F$ is $-(P+\sigma)/S$, and that of $V_D$ is its negative. Equations (\ref{eq:fixed}) and (\ref{eq:cons}) give, to first order about a small bias,
\begin{align}
\frac{dP}{dt}&=\frac1R\left(a-\frac1S\right)P-\frac{\sigma}{RS},\label{eq:linP}\\
\frac{d\sigma}{dt}&=-\frac GS P-\frac GS\sigma .
\label{eq:linS}
\end{align}
The product of the two rates of this system is its determinant,
\begin{equation}
\frac{G}{RS}\left(\frac1S-a\right)-\frac{G}{RS^2}=-\frac{aG}{RS}<0 .
\label{eq:det}
\end{equation}
A negative product means that both rates are real and that one of them is positive. Thus in this model any $G>0$ makes the state unstable, whatever the damping. The sum of the rates is the trace, $-(1/S-a)/R-G/S$. The rates are therefore the roots $x$ of $x^2-x\,(\mathrm{trace})+\det=0$. Multiplied by $R$, this is
\begin{equation}
Rx^2+x\left(\frac1S-a+\frac{RG}{S}\right)=\frac{aG}{S}.
\label{eq:root}
\end{equation}
For the positive root the terms containing $R$ on the left are positive. Dropping them shows that
\[
x<\frac{aG/S}{1/S-a}=\frac{aG}{1-aS}=\frac{G}{1/a-S}=\gamma ,
\]
where the last step uses $1/a-S=A-C_d$. Damping slows the growth, and $x\to\gamma$ as $R\to0$. To first order in $R$, the terms with $R$ may be evaluated at $x=\gamma$. Division by $1/S-a$ then gives
\begin{equation}
x\simeq\gamma\left[1-\tau_P\left(\gamma+\frac GS\right)\right].
\label{eq:first}
\end{equation}
In the opposite limit, $G\to\infty$ at fixed $R$, the terms proportional to $G$ in (\ref{eq:root}) give $x\to a/R$. Strong leakage holds the departure of $V_F$ near zero, and the polarization grows as it would in a short-circuited ferroelectric.

The same conclusion can be read from the energy at $V=0$. Then $V_D=-V_F$, and the energy of the two capacitances is $(C_b+C_d)V_F^2/2=(P+\sigma)^2/(2S)$. Adding the Landau energy,
\begin{equation}
U=-\frac a2P^2+\frac b4P^4+\frac{(P+\sigma)^2}{2S}.
\label{eq:U}
\end{equation}
Its derivatives are $\partial U/\partial P=-aP+bP^3-V_F$ and $\partial U/\partial\sigma=-V_F$. The equations of motion, (\ref{eq:landau}) and (\ref{eq:cons}), therefore become
\begin{equation}
R\frac{dP}{dt}=-\frac{\partial U}{\partial P},\qquad
\frac{d\sigma}{dt}=-G\frac{\partial U}{\partial\sigma},
\label{eq:flow}
\end{equation}
and the energy can only fall:
\[
\frac{dU}{dt}=-R\left(\frac{dP}{dt}\right)^2-\frac1G\left(\frac{d\sigma}{dt}\right)^2\le0 .
\]
At fixed $\sigma=0$ the curvature of $U$ along $P$ is $1/S-a>0$, so the unpolarized state is a minimum. Along the line $\sigma=-P$, on which the interface charge cancels the depolarizing voltage, the energy is $-aP^2/2+bP^4/4$, and the same point is a maximum. It is a saddle in the plane of $P$ and $\sigma$. Static stabilization rests on the constraint that $\sigma$ is fixed, and leakage removes that constraint.

\section{Escape, patterned modes and a numerical case}

The symbols needed from the first half are these. The polarization $P$ obeys $V_F=-aP+bP^3$ when its damping is negligible, and $P_s=\sqrt{a/b}$. The capacitances are $C_b$ for the ferroelectric background, $C_d$ for the dielectric, and $S=C_b+C_d$; the ferroelectric as a whole has the small-signal capacitance $-A$, with $A=1/a-C_b>C_d$. Gauss's law gives $V_F=(C_dV-P-\sigma)/S$. The leakage conductances $G_F$ and $G_D$ have the sum $G$, and the interface charge $\sigma$ departs from balance at the rate $\gamma=G/(A-C_d)$.

The linear rate describes the start of the escape. Its later course can be found in closed form at $V=0$ when the polarization follows without delay and both layers stay ohmic, so that $G_F$ and $G_D$ are constant up to the voltages reached. Equating the two expressions for $V_F$ gives $-(P+\sigma)/S=-aP+bP^3$, or
\begin{equation}
\sigma=-(1-aS)P-SbP^3 .
\label{eq:slaved}
\end{equation}
Static stability makes $1-aS$ positive, so each $\sigma$ belongs to one $P$. At zero bias $d\sigma/dt=GV_F$. Differentiating (\ref{eq:slaved}) and changing the sign of both sides,
\begin{equation}
\left(1-aS+3SbP^2\right)\frac{dP}{dt}=G\left(aP-bP^3\right).
\label{eq:slow}
\end{equation}
Put $p=P/P_s$ and use $bP_s^2=a$. Then
\begin{equation}
dt=\frac{1-aS+3aSp^2}{aG\,p(1-p^2)}\,dp .
\end{equation}
The identity $1/[p(1-p^2)]=1/p+p/(1-p^2)$ splits the first part of the integrand; the second part is proportional to $p/(1-p^2)$, whose integral is $-\tfrac12\ln(1-p^2)$. Since $(1-aS)/(aG)=(A-C_d)/G=1/\gamma$, the time from $p_0$ to $p_1$, both between 0 and 1, is
\begin{equation}
t=\frac1\gamma\left(\ln\frac{p_1}{p_0}+\frac L2\right)+\frac{3S}{2G}L,
\qquad L=\ln\frac{1-p_0^2}{1-p_1^2}.
\label{eq:time}
\end{equation}

A natural end point is $p_1=1/\sqrt3$. There the slope $dV_F/dP=-a+3bP^2$ changes sign, and $|V_F|$ has reached the coercive voltage
\begin{equation}
V_c=\frac{2aP_s}{3\sqrt3}.
\label{eq:Vc}
\end{equation}
On the way, the local value of $A$ is $1/(a-3bP^2)-C_b$. It rises without limit as the end point is approached, and the local small-signal gain $A/(A-C_d)$ falls to one. Beyond this point the ferroelectric has a positive differential capacitance. The motion ends at $P=P_s$, $\sigma=-P_s$, or at the state with both signs reversed. The interface charge then compensates the polarization and neither layer carries a voltage.

In this uniform model any leakage makes the statically stabilized stack unstable: when the polarization follows quickly, the interface charge departs from balance at the rate $\gamma=G/(A-C_d)$, and (\ref{eq:time}) gives the escape time at zero bias for ohmic layers. What remains is the escape under a constant bias, a numerical case, modes patterned in the plane, and the size of the neglected effects.
